**Zero of the two-carrier Hall coefficient**

The program tests that the weak-field Hall coefficient R_H = (p − b²n)/[e(p + bn)²] vanishes at p = b·ni. Here p and n are the hole and electron densities, ni is the intrinsic density with np = ni², b is the electron-to-hole mobility ratio, and e is the elementary charge. It asserts this by inverting the conductivity tensor and searching for the root, for b above and below one. Further assertions cover finite magnetic field, a common energy dependence of scattering, ellipsoidal valleys with two hole bands, and the change of sign of R_H with temperature at fixed net doping. A finite-volume solution of the electron and hole fluxes tests the formula for incomplete recombination. For round parameters in the regime of pure germanium, the ideal zero lies at p/ni = 2.00. It moves to about 1.21 with band Hall factors from a simplified model with spherical hole bands and equal scattering times. Separately, in a 2 mm bar with slowly recombining sides, the mean internal transverse field vanishes at 1.61; the voltage between small ohmic contacts at low driving field still vanishes at 2.00.

## Check in Python

```python
"""
Result under test: the weak-field Hall coefficient of a semiconductor with
holes (density p, mobility mu_h) and electrons (density n, mobility mu_e),
    R_H = (p - b^2 n) / (e (p + b n)^2),   b = mu_e/mu_h,   n p = ni^2,
vanishes at p = b ni for unit Hall factors and uniform densities.
Convention: current along x, B along z, R_H = E_y/(J_x B), J_y = 0.
All internal quantities are SI; printed quantities carry their units.
The program also sizes finite field, temperature drift, degeneracy, carrier
heating, band structure and incomplete recombination at the bar's sides.
"""
import numpy as np
from scipy.constants import e, k, h, m_e
from scipy.integrate import quad
from scipy.optimize import brentq

# Round model parameters, in the rough regime of pure germanium
T = 300.0
ni = 2.0e19
mu_e, mu_h = 0.38, 0.19
b = mu_e / mu_h
B_ex, E_x = 0.05, 100.0
B_weak = 1e-3
m_long, m_trans, m_heavy, m_light = 1.6, 0.08, 0.33, 0.043
gap0 = 0.785                       # eV, extrapolated gap for ni(T)
width, lifetime = 2e-3, 1e-4
s_ground, s_etched = 100.0, 1.0    # surface recombination velocity, m/s
V_T = k * T / e
I3 = np.eye(3)


def hall_tensor(carriers, B):
    """R_H by inverting the conductivity tensor; carriers are
    (charge sign, density, mobility as scalar or 3x3 matrix)."""
    cross = np.array([[0, B, 0], [-B, 0, 0], [0, 0, 0]])
    sigma = np.zeros((3, 3))
    for sign, density, mobility in carriers:
        M = mobility * I3 if np.ndim(mobility) == 0 else mobility
        sigma += e * density * np.linalg.solve(I3 - sign * M @ cross, M)
    return np.linalg.inv(sigma)[1, 0] / B


def null_ratio(electrons, holes, B):
    """p/ni at which the tensor Hall coefficient vanishes; each group is
    a list of (fraction of the density, mobility)."""
    def f(u):
        group = [(1, ni * np.exp(u) * w, m) for w, m in holes]
        group += [(-1, ni * np.exp(-u) * w, m) for w, m in electrons]
        return hall_tensor(group, B)
    return np.exp(brentq(f, -4, 4, xtol=1e-11))


def hall_formula(p, n, ratio=b, r_h=1.0, r_e=1.0):
    return (r_h * p - r_e * ratio**2 * n) / (e * (p + ratio * n)**2)


def hall_finite(p, n, B):
    beta2 = (mu_e * B)**2
    return ((p - b**2 * n + beta2 * (p - n))
            / (e * ((p + b * n)**2 + beta2 * (p - n)**2)))


# Weak-field formula, null and sign, including b < 1
for ratio in (0.5, 2.0, 3.7):
    for x in (0.3, 1.0, 5.0):
        p, n = x * ni, ni / x
        direct = hall_tensor([(1, p, mu_h), (-1, n, ratio * mu_h)], B_weak)
        scale = 1 / (e * (p + n))
        assert abs(direct - hall_formula(p, n, ratio)) < 1e-5 * scale
    found = null_ratio([(1, ratio * mu_h)], [(1, mu_h)], B_weak)
    assert abs(found / ratio - 1) < 1e-5   # field terms are of order 1e-7
    assert (found > 1) == (ratio > 1)
null_found = null_ratio([(1, mu_e)], [(1, mu_h)], B_weak)

p0, n0 = b * ni, ni / b
net = p0 - n0
R_intrinsic = hall_formula(ni, ni)
R_above = hall_formula(2 * p0, n0 / 2)
assert R_intrinsic < 0 < R_above

# At the null the two transverse particle fluxes agree with E_y = 0
def side_velocity(sign, mobility, B):
    cross = np.array([[0, B, 0], [-B, 0, 0], [0, 0, 0]])
    drive = sign * mobility * np.array([E_x, 0, 0])
    return np.linalg.solve(I3 - sign * mobility * cross, drive)[1]

flux_h = p0 * side_velocity(1, mu_h, B_weak)
flux_e = n0 * side_velocity(-1, mu_e, B_weak)
assert flux_h < 0 and abs(flux_h / flux_e - 1) < 1e-5
assert abs(-flux_h / (p0 * mu_h**2 * B_weak * E_x) - 1) < 1e-5
pair_flux = p0 * mu_h**2 * B_ex * E_x

# Finite magnetic field
for B in (B_ex, 1.0, 5.0):
    for x in (0.5, b, 6.0):
        p, n = x * ni, ni / x
        direct = hall_tensor([(1, p, mu_h), (-1, n, mu_e)], B)
        assert abs(direct - hall_finite(p, n, B)) < 1e-9 / (e * (p + n))
def null_field(B):
    beta2 = (mu_e * B)**2
    return np.sqrt((b**2 + beta2) / (1 + beta2))
for B in (B_ex, 1.0, 5.0):
    assert abs(null_ratio([(1, mu_e)], [(1, mu_h)], B) - null_field(B)) < 1e-7

# Energy-dependent scattering, tau ~ energy^(-1/2), same law for both carriers
u = (np.arange(300) + 0.5) * 7 / 300        # u^2 = energy/kT
weight = u**4 * np.exp(-u**2)
weight /= weight.sum()
shape = (1 / u) / np.sum(weight / u)
slices_e = [(w, mu_e * g) for w, g in zip(weight, shape)]
slices_h = [(w, mu_h * g) for w, g in zip(weight, shape)]
r_phonon = hall_tensor([(1, ni * w, m) for w, m in slices_h], B_weak) * e * ni
assert abs(r_phonon - 3 * np.pi / 8) < 1e-4
assert abs(null_ratio(slices_e, slices_h, B_weak) / b - 1) < 1e-5

# Four tilted electron valleys and two spherical hole bands, equal tau in each
K = m_long / m_trans
r_e = 3 * K * (K + 2) / (2 * K + 1)**2
m_cond = 3 / (1 / m_long + 2 / m_trans)
valleys = []
for axis in ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)):
    P = np.outer(axis, axis) / 3
    valleys.append((0.25, mu_e * m_cond * (P / m_long + (I3 - P) / m_trans)))
masses = np.array([m_heavy, m_light])
fraction = masses**1.5 / np.sum(masses**1.5)
band_mu = mu_h / masses / np.sum(fraction / masses)
r_h = np.sum(fraction * band_mu**2) / np.sum(fraction * band_mu)**2
null_bands = null_ratio(valleys, list(zip(fraction, band_mu)), B_weak)
assert abs(null_bands / (b * np.sqrt(r_e / r_h)) - 1) < 1e-4
R_bands = hall_formula(p0, n0, b, r_h, r_e)
direct = hall_tensor([(-1, n0 * w, m) for w, m in valleys]
                     + [(1, p0 * w, m) for w, m in zip(fraction, band_mu)],
                     B_weak)
assert abs(direct / R_bands - 1) < 1e-4

# Incomplete recombination: diffusion across the bar. R_H here is taken from
# the mean internal field E_y, not from a voltage between contacts.
def hall_blocked(p, n):
    return (p - b * n) / (e * (p + n) * (p + b * n))

def diffusion(p, n):
    D = V_T * mu_e * mu_h * (n + p) / (p * mu_h + n * mu_e)
    return D, np.sqrt(D * lifetime)

def blocked_share(p, n, w, s):
    D, L = diffusion(p, n)
    t = np.tanh(w / (2 * L))
    return (2 * L / w) * t / (1 + s * L / D * t)

def hall_bar(p, n, w, s):
    f = blocked_share(p, n, w, s)
    return (1 - f) * hall_formula(p, n) + f * hall_blocked(p, n)

def hall_bar_numeric(p, n, w, s, N=240):
    """Finite volumes for electron and hole fluxes; unknowns are the excess
    pair density/ni on N+1 nodes and the field E_y on N interfaces."""
    d = w / N
    ph, nh = p / ni, n / ni
    A = np.zeros((2 * N + 1, 2 * N + 1))
    rhs = np.zeros(2 * N + 1)
    hole_const = -ph * mu_h**2 * B_ex * E_x
    electron_const = -nh * mu_e**2 * B_ex * E_x
    for j in range(N):
        hole = np.zeros(2 * N + 1)
        electron = np.zeros(2 * N + 1)
        hole[j], hole[j + 1] = V_T * mu_h / d, -V_T * mu_h / d
        electron[j], electron[j + 1] = V_T * mu_e / d, -V_T * mu_e / d
        hole[N + 1 + j] = ph * mu_h
        electron[N + 1 + j] = -nh * mu_e
        A[N + 1 + j] = hole - electron          # no transverse current
        rhs[N + 1 + j] = electron_const - hole_const
        A[j] += hole                            # outflow from left node
        rhs[j] -= hole_const
        A[j + 1] -= hole                        # inflow to right node
        rhs[j + 1] += hole_const
    for j in range(N + 1):
        A[j, j] += (d / 2 if j in (0, N) else d) / lifetime
    A[0, 0] += s
    A[N, N] += s
    sol = np.linalg.solve(A, rhs)
    J_x = e * (p * mu_h + n * mu_e) * E_x
    return sol[N + 1:].mean() / (J_x * B_ex), np.abs(sol[:N + 1]).max() * ni

for p, n in ((p0, n0), (ni, ni), (3 * ni, ni / 3)):
    for w, s in ((width, s_ground), (width, s_etched), (1e-4, 0.0)):
        numeric = hall_bar_numeric(p, n, w, s)[0]
        # grid error falls as the square of the cell width
        assert abs(numeric - hall_bar(p, n, w, s)) < 1e-4 / (e * (p + n))
narrow = hall_bar_numeric(p0, n0, 1e-5, 0.0)[0]
assert abs(narrow / hall_blocked(p0, n0) - 1) < 1e-3
fast = hall_bar_numeric(p0, n0, width, 1e7)[0]
assert abs(fast) < 1e-4 * hall_blocked(p0, n0)
excess = hall_bar_numeric(p0, n0, width, s_etched)[1]
assert excess < 0.1 * n0                        # linear treatment is fair

def null_bar(s):
    f = lambda v: hall_bar(ni * np.exp(v), ni * np.exp(-v), width, s)
    return np.exp(brentq(f, -2, 3))

# Temperature drift at fixed net doping and fixed b
def hall_at_temperature(temp):
    n_int = ni * (temp / T)**1.5 * np.exp(-gap0 * e / (2 * k)
                                         * (1 / temp - 1 / T))
    p = net / 2 + np.sqrt(net**2 / 4 + n_int**2)
    return hall_formula(p, n_int**2 / p)

assert hall_at_temperature(T - 1) > 0 > hall_at_temperature(T + 1)
assert abs(brentq(hall_at_temperature, 280, 320) - T) < 1e-6

# Degeneracy: first correction to the law of mass action
eta = -4.0
fermi = 2 / np.sqrt(np.pi) * quad(
    lambda x: 2 * x**2 / (1 + np.exp(x**2 - eta)), 0, 8)[0]
series = np.exp(eta) - np.exp(2 * eta) / np.sqrt(8)
assert abs(fermi - series) < np.exp(3 * eta)
unit_dos = 2 * (2 * np.pi * m_e * k * T / h**2)**1.5
N_c = 4 * unit_dos * np.sqrt(m_long * m_trans**2)
N_v = unit_dos * np.sum(masses**1.5)
degeneracy_shift = -(n0 / N_c + p0 / N_v) / (2 * np.sqrt(8))

# Carrier heating: electron drift speed against thermal speed
heating = mu_e * E_x / np.sqrt(3 * k * T / (m_cond * m_e))
assert heating < 0.01

cc, rc = 1e-6, 1e6      # m^-3 to cm^-3, m^3/C to cm^3/C
D0, L0 = diffusion(p0, n0)
print(f"temperature: {T:.0f} K")
print(f"intrinsic density ni: {ni*cc:.2e} cm^-3")
print(f"electron mobility: {mu_e*1e4:.0f} cm^2/Vs")
print(f"hole mobility: {mu_h*1e4:.0f} cm^2/Vs")
print(f"mobility ratio b: {b:.3f}")
print(f"magnetic field: {B_ex:.3f} T; E_x: {E_x/100:.2f} V/cm")
print(f"mu_e B: {mu_e*B_ex:.4f}")
print(f"null p/ni from tensor root search: {null_found:.6f}")
print(f"null hole density: {p0*cc:.3e} cm^-3")
print(f"null electron density: {n0*cc:.3e} cm^-3")
print(f"net acceptor density: {net*cc:.3e} cm^-3")
sigma0 = e * (p0 * mu_h + n0 * mu_e)
print(f"conductivity at null: {sigma0/100:.5f} S/cm")
print(f"pair flux at null: {pair_flux*1e-4:.3e} cm^-2 s^-1")
print(f"R_H at p = ni: {R_intrinsic*rc:.4e} cm^3/C")
print(f"R_H at p = 2 b ni: {R_above*rc:.4e} cm^3/C")
print(f"holes-only 1/(e p) at null density: {rc/(e*p0):.4e} cm^3/C")
print(f"R_H at null density, B = {B_ex} T: "
      f"{hall_finite(p0, n0, B_ex)*rc:.3e} cm^3/C")
print(f"null p/ni at {B_ex} T: {null_field(B_ex):.5f}")
print(f"null p/ni at 1 T: {null_field(1.0):.4f}")
print(f"gap used for ni(T): {gap0:.3f} eV")
print(f"R_H at {T-1:.0f} K: {hall_at_temperature(T-1)*rc:.3e} cm^3/C")
print(f"R_H at {T+1:.0f} K: {hall_at_temperature(T+1)*rc:.3e} cm^3/C")
print(f"band densities Nc, Nv: {N_c*cc:.2e}, {N_v*cc:.2e} cm^-3")
print(f"relative null shift, degeneracy: {degeneracy_shift:.2e}")
print(f"drift/thermal speed of electrons: {heating:.2e}")
print(f"phonon Hall factor (common, cancels): {r_phonon:.4f}")
print(f"valley masses: {m_long}, {m_trans} m_e; K = {K:.1f}")
print(f"hole masses: {m_heavy}, {m_light} m_e")
print(f"light-hole fraction: {fraction[1]:.4f}")
print(f"light/heavy mobility ratio: {band_mu[1]/band_mu[0]:.2f}")
print(f"band Hall factors r_e, r_h: {r_e:.3f}, {r_h:.3f}")
print(f"null p/ni with these factors: {null_bands:.3f}")
print(f"R_H at p = b ni with them: {R_bands*rc:.3e} cm^3/C")
print(f"bar width: {width*1e3:.1f} mm; lifetime: {lifetime*1e6:.0f} us")
print(f"pair diffusion coefficient: {D0*1e4:.1f} cm^2/s")
print(f"pair diffusion length: {L0*1e3:.3f} mm")
print(f"R_blocked at p = b ni: {hall_blocked(p0, n0)*rc:.3e} cm^3/C")
for name, s in (("ground", s_ground), ("etched", s_etched)):
    print(f"{name} sides, s: {s*100:.0f} cm/s")
    print(f"  blocked share phi: {blocked_share(p0, n0, width, s):.4f}")
    print(f"  R_H at p = b ni: {hall_bar(p0, n0, width, s)*rc:.3e} cm^3/C")
    print(f"  null p/ni: {null_bar(s):.4f}")
print(f"largest excess density/n, etched: {excess/n0:.4f}")
print("all assertions hold")
```

It prints:

```
temperature: 300 K
intrinsic density ni: 2.00e+13 cm^-3
electron mobility: 3800 cm^2/Vs
hole mobility: 1900 cm^2/Vs
mobility ratio b: 2.000
magnetic field: 0.050 T; E_x: 1.00 V/cm
mu_e B: 0.0190
null p/ni from tensor root search: 2.000000
null hole density: 4.000e+13 cm^-3
null electron density: 1.000e+13 cm^-3
net acceptor density: 3.000e+13 cm^-3
conductivity at null: 0.01826 S/cm
pair flux at null: 7.220e+14 cm^-2 s^-1
R_H at p = ni: -1.0403e+05 cm^3/C
R_H at p = 2 b ni: 4.6233e+04 cm^3/C
holes-only 1/(e p) at null density: 1.5604e+05 cm^3/C
R_H at null density, B = 0.05 T: 1.877e+01 cm^3/C
null p/ni at 0.05 T: 1.99973
null p/ni at 1 T: 1.9030
gap used for ni(T): 0.785 eV
R_H at 299 K: 4.880e+03 cm^3/C
R_H at 301 K: -4.378e+03 cm^3/C
band densities Nc, Nv: 1.02e+19, 4.98e+18 cm^-3
relative null shift, degeneracy: -1.59e-06
drift/thermal speed of electrons: 1.11e-04
phonon Hall factor (common, cancels): 1.1781
valley masses: 1.6, 0.08 m_e; K = 20.0
hole masses: 0.33, 0.043 m_e
light-hole fraction: 0.0449
light/heavy mobility ratio: 7.67
band Hall factors r_e, r_h: 0.785, 2.131
null p/ni with these factors: 1.214
R_H at p = b ni with them: 9.335e+04 cm^3/C
bar width: 2.0 mm; lifetime: 100 us
pair diffusion coefficient: 81.9 cm^2/s
pair diffusion length: 0.905 mm
R_blocked at p = b ni: 4.161e+04 cm^3/C
ground sides, s: 10000 cm/s
  blocked share phi: 0.0736
  R_H at p = b ni: 3.061e+03 cm^3/C
  null p/ni: 1.9560
etched sides, s: 100 cm/s
  blocked share phi: 0.6668
  R_H at p = b ni: 2.775e+04 cm^3/C
  null p/ni: 1.6082
largest excess density/n, etched: 0.0588
all assertions hold
```
